# Why Screened Exchange Widens a Correlated Band near the Fermi Level and Local Dynamics Narrows It There: test program

```python
"""
Result under test: in a half-filled one-band model with repulsion U on a site
and V between neighbours, nonlocal screened exchange increases the neighbour
hopping, t -> t*(1+x), while a causal local self-energy compresses the
quasiparticle branch near the Fermi level by Z < 1. The coupled scale of that
branch is Z*(1+x), with Z recalculated for the increased hopping.
Neither factor gives the width of the whole spectrum.

Symbols: t hopping (energy unit), T temperature, beta = 1/T, G Green function,
P bond order per spin, Pi polarization, W screened interaction, Sigma self-energy.
GW is one-shot from the bare band. The DMFT impurity is solved by second-order
iterated perturbation theory (IPT), with a static impurity interaction.
Z is defined by the first Matsubara frequency unless stated otherwise.
"""
from functools import reduce
import numpy as np

t, U, V, T = 1.0, 5.0, 1.0, 0.1
beta = 1.0 / T
n_tau, n_freq = 512, 128
dtau = beta / n_tau
tau = np.arange(n_tau + 1) * dtau
omega = (2 * np.arange(n_freq) + 1) * np.pi * T
sine = np.sin(np.outer(omega, tau))


def solve_gw(size, onsite, intersite):
    """One-shot GW; the returned self-energy has its local part removed."""
    k = 2 * np.pi * np.arange(size) / size
    cos_sum = np.cos(k)[:, None] + np.cos(k)[None, :]
    energy = -2 * t * cos_sum
    bare = onsite + 2 * intersite * cos_sum
    green_k = -np.exp(-energy[..., None] * tau)
    green_k /= 1 + np.exp(-beta * energy[..., None])
    green_r = np.fft.ifft2(green_k, axes=(0, 1)).real
    density = -green_r[..., -1]
    pol_r = -2 * green_r * green_r[..., ::-1]
    pol_q = np.fft.fft2(pol_r[..., :n_tau], axes=(0, 1)).real
    pol = dtau * np.fft.fft(pol_q, axis=-1).real
    screened = bare[..., None] / (1 - bare[..., None] * pol)
    correction = screened - bare[..., None]
    corr_tau = T * np.fft.fft(correction, axis=-1).real
    corr_r = np.fft.ifft2(corr_tau, axes=(0, 1)).real
    corr_r = np.concatenate((corr_r, corr_r[..., :1]), axis=-1)
    sigma_tau = -green_r * corr_r
    samples = sigma_tau[..., :n_tau].copy()
    # Trapezoidal endpoint of an antiperiodic Fourier integral.
    samples[..., 0] = (sigma_tau[..., 0] - sigma_tau[..., -1]) / 2
    phase = np.exp(1j * np.pi * np.arange(n_tau) / n_tau)
    sigma_r = beta * np.fft.ifft(samples * phase, axis=-1)[..., :n_freq]
    bare_r = np.fft.ifft2(bare).real
    sigma_r -= (bare_r * density)[..., None]
    sigma_r[0, 0, :] = 0
    sigma_k = np.fft.fft2(sigma_r, axes=(0, 1))
    w_neighbour = np.fft.ifft2(screened, axes=(0, 1))[1, 0].real
    return dict(k=k, energy=energy, sigma=sigma_k, P=density[1, 0],
                W1=w_neighbour, pol=pol, x=-sigma_r[1, 0, 0].real / t)


def ipt(weiss_imag, interaction):
    """Imaginary part of the half-filled second-order impurity self-energy."""
    weiss_tau = -0.5 + 2 * T * ((weiss_imag + 1 / omega) @ sine)
    smooth = interaction**2 * (weiss_tau**3 + 0.125)
    return dtau * (sine @ smooth) - interaction**2 / (4 * omega)


def solve_dmft(effective_band, interaction):
    """Iterate the impurity and lattice equations to self-consistency."""
    local = np.zeros(n_freq)
    for _ in range(300):
        lattice = 1 / (1j * omega - effective_band - 1j * local)
        green_loc = lattice.mean(axis=0)
        weiss = 1 / (1 / green_loc + 1j * local)
        new = ipt(weiss.imag, interaction)
        change = np.max(np.abs(new - local))
        local = 0.3 * local + 0.7 * new
        if change < 1e-8:
            break
    assert change < 1e-8, "DMFT did not converge"
    return local


def weight(sigma_imag):
    return 1 / (1 - sigma_imag[0] / omega[0])


def coupled_node(gw, interaction):
    """Momentum factor, local Z, nodal Z and total nodal velocity factor."""
    size = len(gw["k"])
    effective = (gw["energy"][..., None] + gw["sigma"]).reshape(-1, n_freq)
    local = solve_dmft(effective, interaction)
    n = size // 4
    sig, en = gw["sigma"][..., 0], gw["energy"]
    momentum = 1 + ((sig[n + 1, n + 1] - sig[n - 1, n - 1]).real
                    / (en[n + 1, n + 1] - en[n - 1, n - 1]))
    node_z = 1 / (1 - (sig[n, n].imag + local[0]) / omega[0])
    return momentum, weight(local), node_z, momentum * node_z


# Exact thermal diagonalization for four sites and two spins.
identity, parity = np.eye(2), np.diag([1.0, -1.0])
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
annihilate = [reduce(np.kron, [parity] * i + [lower] + [identity] * (7 - i))
              for i in range(8)]
number = [c.T @ c for c in annihilate]
unit = np.eye(256)


def exact_cluster(hopping, onsite, bonds, intersite, frequencies):
    hamiltonian = np.zeros((256, 256))
    for i in range(4):
        for j in range(4):
            for spin in (0, 4):
                hamiltonian += (hopping[i, j] * annihilate[i + spin].T
                                @ annihilate[j + spin])
        hamiltonian += onsite[i] * ((number[i] - unit / 2)
                                    @ (number[i + 4] - unit / 2))
    for i, j in bonds:
        hamiltonian += intersite * ((number[i] + number[i + 4] - unit)
                                    @ (number[j] + number[j + 4] - unit))
    levels, states = np.linalg.eigh(hamiltonian)
    prob = np.exp(-beta * (levels - levels[0]))
    prob /= prob.sum()
    elements = np.array([states.T @ annihilate[i] @ states for i in range(4)])
    bond = np.sum((states.T @ annihilate[0].T @ annihilate[1]
                   @ states).diagonal() * prob)
    sigmas = []
    for freq in frequencies:
        kernel = ((prob[:, None] + prob[None, :])
                  / (1j * freq + levels[:, None] - levels[None, :]))
        green = ((elements * kernel).reshape(4, -1)
                 @ elements.reshape(4, -1).T)
        sigmas.append(1j * freq * np.eye(4) - hopping - np.linalg.inv(green))
    return bond, np.array(sigmas)


ring_bonds = [(0, 1), (1, 2), (2, 3), (3, 0)]
ring_hop = np.zeros((4, 4))
for i, j in ring_bonds:
    ring_hop[i, j] = ring_hop[j, i] = -t
ring_P, ring_sigma = exact_cluster(
    ring_hop, [U] * 4, ring_bonds, V, [omega[0], 1000.0])
ring_limit = ring_sigma[1, 0, 1].real
ring_Z = 1 / (1 - ring_sigma[0, 0, 0].imag / omega[0])
assert ring_P > 0
assert abs(ring_limit + V * ring_P) < 2e-4
assert 0 < ring_Z < 1

# Compare IPT with an exactly solved impurity and the same discrete bath.
bath_energy = np.array([-3.0, 0.0, 3.0])
bath_hop = np.sqrt(np.array([1.5, 1.0, 1.5]))
impurity_hop = np.diag(np.concatenate(([0.0], bath_energy)))
impurity_hop[0, 1:] = impurity_hop[1:, 0] = bath_hop
_, impurity_sigma = exact_cluster(
    impurity_hop, [U, 0, 0, 0], [], 0.0, [omega[0]])
exact_impurity_Z = 1 / (1 - impurity_sigma[0, 0, 0].imag / omega[0])
hybrid = np.sum(bath_hop**2 / (1j * omega[:, None] - bath_energy), axis=1)
ipt_impurity_Z = weight(ipt((1 / (1j * omega - hybrid)).imag, U))
# IPT is approximate; this tolerance measures method error, not roundoff.
assert abs(exact_impurity_Z - ipt_impurity_Z) < 0.1

# Main lattice calculation.
mesh = 48
gw = solve_gw(mesh, U, V)
flat_energy = gw["energy"].reshape(-1, 1)
P, x = gw["P"], gw["x"]

# Polarization from an explicit particle-hole sum at q = (pi, 0).
fermi = 1 / (1 + np.exp(beta * gw["energy"]))
shifted_energy = np.roll(gw["energy"], -mesh // 2, axis=0)
shifted_fermi = np.roll(fermi, -mesh // 2, axis=0)
explicit_pol = 2 * np.mean((fermi - shifted_fermi)
                          / (2j * np.pi * T + gw["energy"] - shifted_energy))
assert abs(explicit_pol - gw["pol"][mesh // 2, 0, 1]) < 3e-3

# Neighbour self-energy from a direct sum over Matsubara frequencies.
boson = 2 * np.pi * T * np.fft.fftfreq(n_tau, 1 / n_tau)
cos_x = np.repeat(np.cos(gw["k"]), mesh)[:, None]
bond_green = np.mean(cos_x / (1j * (omega[0] - boson) - flat_energy), axis=0)
assert np.min(bond_green.real) > 0
assert np.max(np.abs(bond_green.imag)) < 1e-10
direct_x = (V * P + T * np.sum((gw["W1"] - V) * bond_green.real)) / t
assert abs(direct_x - x) < 4e-3
assert np.min(gw["W1"]) > 0
assert np.min(gw["W1"]) * P / t - 4e-3 < x
assert x < np.max(gw["W1"]) * P / t + 4e-3

# Separate and coupled effects, first with static neighbour exchange.
local_only = solve_dmft(flat_energy, U)
local_coupled = solve_dmft(flat_energy * (1 + x), U)
Z_only, Z_coupled = weight(local_only), weight(local_coupled)
assert 0 < Z_only < Z_coupled < 1
assert Z_only < (1 + x) * Z_coupled < 1 + x


def hidden_pole(local):
    """Two symmetric poles match the first frequency and the exact tail."""
    square = -U**2 * omega[0] / (4 * local[0]) - omega[0]**2
    assert square > 0
    pole = np.sqrt(square)
    fit = -U**2 * omega / (4 * (omega**2 + square))
    return pole, np.max(np.abs(fit / local - 1))


def central_level(energy, pole):
    coupling = U / np.sqrt(8)
    matrix = np.array([[energy, coupling, coupling],
                       [coupling, pole, 0], [coupling, 0, -pole]])
    return np.linalg.eigvalsh(matrix)[1]


pole_only, error_only = hidden_pole(local_only)
pole_coupled, error_coupled = hidden_pole(local_coupled)
step = 1e-4
numeric_slope = (central_level(step, pole_only)
                 - central_level(-step, pole_only)) / (2 * step)
formula_slope = 1 / (1 + U**2 / (4 * pole_only**2))
assert abs(numeric_slope - formula_slope) < 1e-6
edge_only = central_level(4 * t, pole_only)
edge_coupled = central_level(4 * t * (1 + x), pole_coupled)
assert edge_only < edge_coupled < 4 * t * (1 + x)
assert edge_only < 4 * t

# Full dynamic nonlocal GW, V scan, and sensitivity checks.
scan = []
for neighbour in (0.0, 0.5, 1.0):
    result = gw if neighbour == V else solve_gw(mesh, U, neighbour)
    scan.append((neighbour, *coupled_node(result, U)))
full = scan[-1]
assert full[1] > 1 and 0 < full[3] < 1
assert Z_only < full[4] < full[1]
small_mesh = coupled_node(solve_gw(32, U, V), U)
reduced_U = coupled_node(gw, U - V)
assert abs(small_mesh[3] - full[4]) < 0.05

print(f"Inputs: t={t:.1f}, U={U:.1f} t, V={V:.1f} t, T={T:.1f} t")
print(f"Momentum mesh: {mesh} x {mesh}")
print(f"First Matsubara frequency: {omega[0]:.4f} t")
print(f"Exact ring bond order P: {ring_P:.5f}")
print(f"Exact ring high-frequency Sigma_1: {ring_limit:.5f} t")
print(f"Exact ring -V*P: {-V * ring_P:.5f} t")
print(f"Exact ring local Z: {ring_Z:.4f}")
print(f"Test impurity Z, exact: {exact_impurity_Z:.4f}")
print(f"Test impurity Z, IPT: {ipt_impurity_Z:.4f}")
print(f"Lattice bond order P: {P:.5f}")
print(f"Static screened neighbour W1(0): {gw['W1'][0]:.4f} t")
print(f"Minimum W1(i nu): {np.min(gw['W1']):.4f} t")
print(f"Maximum W1(i nu): {np.max(gw['W1']):.4f} t")
print(f"Hopping factor, bare exchange: {1 + V * P / t:.4f}")
print(f"Hopping factor, static W1: {1 + gw['W1'][0] * P / t:.4f}")
print(f"Hopping factor, dynamic GW: {1 + x:.4f}")
print(f"Same factor, direct frequency sum: {1 + direct_x:.4f}")
print(f"Local dynamics only, Z: {Z_only:.4f}")
print(f"Naive product of separate factors: {(1 + x) * Z_only:.4f}")
print(f"Z recalculated in widened band: {Z_coupled:.4f}")
print(f"Coupled static-exchange factor: {(1 + x) * Z_coupled:.4f}")
print(f"Bare full bandwidth: {8 * t:.4f} t")
print(f"Bare bandwidth times hopping factor: {8 * t * (1 + x):.4f} t")
print(f"Two-pole central-branch width, local only: {2 * edge_only:.4f} t")
print(f"Two-pole central-branch width, both: {2 * edge_coupled:.4f} t")
print(f"Hidden pole, local only: {pole_only:.4f} t")
print(f"Hidden pole, both: {pole_coupled:.4f} t")
print(f"Two-pole max fit error, local: {100 * error_only:.2f} %")
print(f"Two-pole max fit error, both: {100 * error_coupled:.2f} %")
print("Full GW+DMFT at node; factors are dimensionless:")
for neighbour, momentum, z_loc, z_node, total in scan:
    print(f"V={neighbour:.1f} t: momentum={momentum:.4f}, "
          f"Z_loc={z_loc:.4f}, Z_node={z_node:.4f}, total={total:.4f}")
print(f"Full factor on 32 x 32 mesh: {small_mesh[3]:.4f}")
print(f"Full factor with impurity U-V: {reduced_U[3]:.4f}")
print("OK")
```

Printed output:

```
Inputs: t=1.0, U=5.0 t, V=1.0 t, T=0.1 t
Momentum mesh: 48 x 48
First Matsubara frequency: 0.3142 t
Exact ring bond order P: 0.19983
Exact ring high-frequency Sigma_1: -0.19984 t
Exact ring -V*P: -0.19983 t
Exact ring local Z: 0.0546
Test impurity Z, exact: 0.6777
Test impurity Z, IPT: 0.6833
Lattice bond order P: 0.20170
Static screened neighbour W1(0): 0.1243 t
Minimum W1(i nu): 0.1243 t
Maximum W1(i nu): 0.9995 t
Hopping factor, bare exchange: 1.2017
Hopping factor, static W1: 1.0251
Hopping factor, dynamic GW: 1.1194
Same factor, direct frequency sum: 1.1194
Local dynamics only, Z: 0.5439
Naive product of separate factors: 0.6088
Z recalculated in widened band: 0.5990
Coupled static-exchange factor: 0.6706
Bare full bandwidth: 8.0000 t
Bare bandwidth times hopping factor: 8.9551 t
Two-pole central-branch width, local only: 3.3613 t
Two-pole central-branch width, both: 4.0449 t
Hidden pole, local only: 2.7117 t
Hidden pole, both: 3.0395 t
Two-pole max fit error, local: 51.82 %
Two-pole max fit error, both: 54.67 %
Full GW+DMFT at node; factors are dimensionless:
V=0.0 t: momentum=1.0405, Z_loc=0.5677, Z_node=0.5621, total=0.5849
V=0.5 t: momentum=1.0872, Z_loc=0.5913, Z_node=0.5838, total=0.6347
V=1.0 t: momentum=1.1368, Z_loc=0.6145, Z_node=0.6050, total=0.6877
Full factor on 32 x 32 mesh: 0.6856
Full factor with impurity U-V: 0.7996
OK
```
